# Pseudomagnetic field of a pinned Gaussian bump in graphene: a numerical check

```python
"""
Result under test: graphene with height h = h0 exp(-r^2/b^2) and zero in-plane
displacement has, in valley K, the pseudomagnetic field
  B = -(4 hbar beta h0^2/(e a b^6)) r^3 exp(-2 r^2/b^2) sin(3 theta),
with zero net flux.  a: bond length, beta: hopping decay, theta: angle from a
zigzag direction.  Convention: charge -e, H = v sigma.(p + e A).
Lengths are in nm unless a comment says otherwise; fields are in tesla.
The whole-lattice test uses bond length = 1 and hopping = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import coo_matrix, diags, identity
from scipy.sparse.linalg import splu, spsolve
from scipy.special import k0

# Rough graphene parameters and chosen bump
a, beta, t_eV = 0.142, 3.0, 2.8
h0, b = 1.0, 10.0
Y2d, nu = 340.0, 0.17              # N/m, dimensionless
interface_strength = 1.0e6         # Pa, rough order of magnitude
deformation_eV = 4.0               # eV, rough scalar coupling
hbar_over_e = const.hbar / const.e * 1e18      # T nm^2
flux_quantum = const.h / const.e * 1e18        # T nm^2
bonds = np.array([[0, 1], [np.sqrt(3)/2, -0.5], [-np.sqrt(3)/2, -0.5]])
K_point = 4*np.pi/(3*np.sqrt(3)*a)


def field_formula(x, y, amp=h0):
    r2 = x*x + y*y
    cubic = 3*x*x*y - y**3         # r^3 sin(3 theta)
    return -4*hbar_over_e*beta*amp**2/(a*b**6)*cubic*np.exp(-2*r2/b**2)


# ---- symbolic curl of the strain-induced vector potential
X, Yc = sp.symbols("x y", real=True)
H0, W = sp.symbols("H W", positive=True)
hs = H0*sp.exp(-(X**2 + Yc**2)/W**2)
hx, hy = sp.diff(hs, X), sp.diff(hs, Yc)
curl_symbolic = sp.diff(hx*hy, X) - sp.diff((hy**2 - hx**2)/2, Yc)
target = -8*H0**2/W**6*(3*X**2*Yc - Yc**3)*sp.exp(-2*(X**2 + Yc**2)/W**2)
assert sp.simplify(curl_symbolic - target) == 0


# ---- local Dirac-point displacement from three-dimensional bond lengths
def gaussian(amp):
    return lambda x, y: amp*np.exp(-(x*x + y*y)/b**2)


def gauge_from_bonds(x, y, height, valley=1):
    """Return e A/hbar in 1/nm as minus the exact Dirac-point displacement."""
    hoppings = []
    for d in a*bonds:
        rise = (height(x + d[0]/2, y + d[1]/2)
                - height(x - d[0]/2, y - d[1]/2))
        hoppings.append(np.exp(-beta*(np.sqrt(a*a + rise**2)/a - 1)))
    qx, qy = np.zeros_like(x), np.zeros_like(x)
    for _ in range(8):
        f, fx, fy = 0j, 0j, 0j
        for hop, d in zip(hoppings, a*bonds):
            term = hop*np.exp(1j*((valley*K_point + qx)*d[0] + qy*d[1]))
            f = f + term
            fx = fx + 1j*d[0]*term
            fy = fy + 1j*d[1]*term
        det = fx.real*fy.imag - fy.real*fx.imag
        dqx = (-f.real*fy.imag + f.imag*fy.real)/det
        dqy = (-fx.real*f.imag + fx.imag*f.real)/det
        qx, qy = qx + dqx, qy + dqy
    return -qx, -qy


def field_from_bonds(x, y, height, valley=1, step=0.02):
    ay_p = gauge_from_bonds(x + step, y, height, valley)[1]
    ay_m = gauge_from_bonds(x - step, y, height, valley)[1]
    ax_p = gauge_from_bonds(x, y + step, height, valley)[0]
    ax_m = gauge_from_bonds(x, y - step, height, valley)[0]
    return hbar_over_e*(ay_p - ay_m - ax_p + ax_m)/(2*step)


B_peak = 1.5*np.sqrt(3)*np.exp(-1.5)*hbar_over_e*beta*h0**2/(a*b**3)
r_peak = np.sqrt(3)/2*b
rr, tt = np.meshgrid(np.linspace(0.2, 2.0, 25)*b,
                     np.linspace(0, 2*np.pi, 48, endpoint=False))
gx, gy = rr*np.cos(tt), rr*np.sin(tt)
B_bonds = field_from_bonds(gx, gy, gaussian(h0))
dev_full = np.max(np.abs(B_bonds - field_formula(gx, gy)))/B_peak
B_half = field_from_bonds(gx, gy, gaussian(h0/2))
dev_half = np.max(np.abs(B_half - field_formula(gx, gy, h0/2)))/(B_peak/4)
assert dev_full < 0.03             # nonlinear strain terms are of order beta*strain
assert dev_half < 0.5*dev_full     # the deviation falls with the strain
B_other = field_from_bonds(gx, gy, gaussian(h0), valley=-1)
assert np.max(np.abs(B_other + B_bonds)) < 1e-5*B_peak

line = np.linspace(0.5, 1.3, 1601)*b
B_line = field_from_bonds(0*line, line, gaussian(h0))
B_line_coarse = field_from_bonds(0*line, line, gaussian(h0), step=0.04)
bond_peak, bond_radius = B_line.max(), line[np.argmax(B_line)]
step_shift = abs(B_line_coarse.max() - bond_peak)
assert abs(bond_peak/B_peak - 1) < 0.03
assert abs(bond_radius/r_peak - 1) < 0.02

angles = np.linspace(0, 2*np.pi, 72, endpoint=False)
ring = field_from_bonds(r_peak*np.cos(angles), r_peak*np.sin(angles),
                        gaussian(h0))
power = np.abs(np.fft.rfft(ring))**2
threefold_share = power[3]/power.sum()
assert threefold_share > 0.99


# ---- fluxes from loop integrals of the bond-derived potential
def circle_flux(radius, height, n=720):
    th = np.linspace(0, 2*np.pi, n, endpoint=False)
    ax, ay = gauge_from_bonds(radius*np.cos(th), radius*np.sin(th), height)
    return hbar_over_e*radius*np.mean(-np.sin(th)*ax + np.cos(th)*ay)*2*np.pi


lobe_flux = np.sqrt(np.pi)/(4*np.sqrt(2))*hbar_over_e*beta*h0**2/(a*b)
rad = np.linspace(0, 4*b, 4001)
ax0, _ = gauge_from_bonds(rad, 0*rad, gaussian(h0))
c60, s60 = np.cos(np.pi/3), np.sin(np.pi/3)
ax1, ay1 = gauge_from_bonds(rad*c60, rad*s60, gaussian(h0))
integrand = ax0 - (c60*ax1 + s60*ay1)
wedge_flux = hbar_over_e*np.sum((integrand[1:] + integrand[:-1])/2)*(rad[1]-rad[0])
assert abs(wedge_flux/(-lobe_flux) - 1) < 0.03


def two_bumps(x, y):
    return gaussian(h0)(x, y) + 0.7*gaussian(h0)(x - 1.2*b, y - 0.5*b)


net_single = circle_flux(r_peak, gaussian(h0))/lobe_flux
net_double_inner = circle_flux(r_peak, two_bumps)/lobe_flux
net_double_total = circle_flux(5*b, two_bumps)/lobe_flux
assert abs(net_single) < 1e-6
assert abs(net_double_inner) > 1e-3
assert abs(net_double_total) < 1e-6


# ---- whole lattice: sublattice imbalance, with no gauge field put in
eta, width, amp = 0.1, 40.0, 2.0
v_lat, cell_area = 1.5, 1.5*np.sqrt(3)
decay = v_lat/eta
site_angles = np.radians([90, 30, 150, 0, 10])
site_n = np.rint(np.sqrt(3)/2*width*np.sin(site_angles)/1.5).astype(int)
site_m = np.rint((np.sqrt(3)/2*width*np.cos(site_angles)
                  - site_n*np.sqrt(3)/2)/np.sqrt(3)).astype(int)


def lattice_imbalance(N):
    half = N//2
    m, n = np.meshgrid(np.arange(-half, half), np.arange(-half, half),
                       indexing="ij")
    m, n = m.ravel(), n.ravel()
    x, y = np.sqrt(3)*(m + n/2), 1.5*n

    def height(px, py):
        return amp*np.exp(-(px**2 + py**2)/width**2)

    def index(p, q):
        return ((p + half) % N)*N + (q + half) % N

    shifts = [(0, 0), (1, -1), (0, -1)]
    rows, cols, vals = [], [], []
    for d, (sm, sn) in zip(bonds, shifts):
        rise = height(x + d[0], y + d[1]) - height(x, y)
        rows.append(index(m, n))
        cols.append(index(m + sm, n + sn))
        vals.append(-np.exp(-beta*(np.sqrt(1 + rise**2) - 1)))
    T = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(N*N, N*N)).tocsr()
    shift = eta**2*identity(N*N)
    lu_a = splu((T @ T.T + shift).tocsc(), permc_spec="MMD_AT_PLUS_A")
    lu_b = splu((T.T @ T + shift).tocsc(), permc_spec="MMD_AT_PLUS_A")

    def diagonal(lu, i):
        unit = np.zeros(N*N)
        unit[i] = 1.0
        return lu.solve(unit)[i]

    out = []
    for p, q in zip(site_m, site_n):
        on_b = np.mean([diagonal(lu_b, index(p + sm, q + sn))
                        for sm, sn in shifts])
        out.append(diagonal(lu_a, index(p, q)) - on_b)
    return np.array(out)


def predicted_imbalance(x, y):
    """First-order Dirac response to the derived field."""
    node, weight = np.polynomial.legendre.leggauss(80)
    s = np.sqrt(8)*(node + 1)/2
    ws = np.sqrt(8)*weight/2
    rho = decay*s**2
    phi = np.linspace(0, 2*np.pi, 96, endpoint=False)
    px = x + rho[:, None]*np.cos(phi)
    py = y + rho[:, None]*np.sin(phi)
    curl = (-4*beta*amp**2/width**6*(3*px**2*py - py**3)
            * np.exp(-2*(px**2 + py**2)/width**2))
    ring_integral = curl.mean(axis=1)*2*np.pi
    integral = np.sum(ws*2*decay*s*rho*k0(rho/decay)**2*ring_integral)
    return -cell_area/(np.pi**2*v_lat**2)*integral


imb_lattice = lattice_imbalance(160)
imb_small_box = lattice_imbalance(120)
imb_theory = np.array([predicted_imbalance(np.sqrt(3)*(p + q/2), 1.5*q)
                       for p, q in zip(site_m, site_n)])
imb_scale = np.max(np.abs(imb_theory))
imb_error = np.max(np.abs(imb_lattice - imb_theory))/imb_scale
box_shift = np.max(np.abs(imb_lattice - imb_small_box))/imb_scale
assert imb_error < 0.08            # finite eta and finite bump width on a lattice
assert box_shift < 0.01
assert imb_lattice[0] < 0 < imb_lattice[1]


# ---- freely sliding membrane, lengths in b and strain in h0^2/b^2
def relaxed_membrane(n):
    r = np.linspace(0, 12, n + 1)
    mid, dr = (r[1:] + r[:-1])/2, r[1]
    D = diags([np.full(n, -1/dr), np.full(n, 1/dr)], [0, 1], shape=(n, n+1))
    M = diags([0.5/mid, 0.5/mid], [0, 1], shape=(n, n+1))
    R = diags([mid], [0])
    g = 2*mid**2*np.exp(-2*mid**2)
    stiff = (D.T@R@D + M.T@R@M + nu*(D.T@R@M + M.T@R@D)).tocsr()
    load = D.T@(mid*g) + nu*(M.T@(mid*g))
    u = np.zeros(n + 1)
    u[1:n] = spsolve(stiff[1:n, 1:n].tocsc(), -load[1:n])
    shear = D@u + g - M@u
    return r, mid, shear, -load[1:n]/r[1:n]


def relaxed_profile(r):            # w' - 2w/r for the relaxed sheet
    s, E = r**2, np.exp(-2*r**2)
    return (1 + nu)*(2*E + 2*s*E - (1 - E)/s)/r


nodes, mid, shear, pull = relaxed_membrane(4000)
E_mid = np.exp(-2*mid**2)
shear_formula = (1 + nu)*((1 - E_mid)/(4*mid**2) - E_mid/2)
assert np.max(np.abs(shear - shear_formula)) < 1e-4
ri = nodes[1:-1]
pull_formula = ((6 - 2*nu)*ri - 8*ri**3)*np.exp(-2*ri**2)
far = ri > 0.05
assert np.max(np.abs(pull - pull_formula)[far]) < 1e-3


def fem_peak(mid_points, w):
    profile = np.gradient(w, mid_points) - 2*w/mid_points
    keep = (mid_points > 0.2) & (mid_points < 5)
    return np.max(np.abs(profile[keep]))


scan = np.linspace(0.2, 5, 20001)
relaxed_abs = np.abs(relaxed_profile(scan))
relaxed_max, relaxed_r = relaxed_abs.max(), scan[np.argmax(relaxed_abs)]
peak_fine = fem_peak(mid, shear)
_, mid_c, shear_c, _ = relaxed_membrane(2000)
peak_coarse = fem_peak(mid_c, shear_c)
assert abs(peak_fine/relaxed_max - 1) < 2e-3
to_tesla = hbar_over_e*beta/(2*a)*h0**2/b**3
B_relaxed = to_tesla*relaxed_max
mesh_shift = to_tesla*abs(peak_fine - peak_coarse)

# ---- example scales
max_strain = h0**2/(np.e*b**2)
traction = Y2d/(1 - nu**2)*h0**2/b**3*1e9*np.max(np.abs(pull_formula))
hbar_v = 1.5*t_eV*a                # eV nm
mag_length = np.sqrt(hbar_over_e/B_peak)
tilt_squared = (a*2*h0/b**2)**2

print(f"bump height h0 = {h0:.1f} nm, width b = {b:.1f} nm")
print(f"bond length a = {a:.3f} nm, beta = {beta:.1f}, t = {t_eV:.1f} eV (rough)")
print(f"Y = {Y2d:.0f} N/m, Poisson ratio = {nu:.2f} (rough)")
print(f"hbar/e = {hbar_over_e:.2f} T nm^2")
print(f"largest radial strain = {100*max_strain:.3f} percent")
print(f"frozen sheet: peak field, formula = {B_peak:.3f} T")
print(f"frozen sheet: peak radius, formula = {r_peak:.3f} nm")
print(f"peak field from bond lengths = {bond_peak:.3f} T")
print(f"peak radius from bond lengths = {bond_radius:.3f} nm")
print(f"peak shift on halving difference step = {step_shift:.1e} T")
print(f"largest map deviation / peak, h0 = {100*dev_full:.3f} percent")
print(f"largest map deviation / peak, h0/2 = {100*dev_half:.3f} percent")
print(f"threefold share of angular power = {threefold_share:.6f}")
print(f"flux per lobe, formula = {lobe_flux:.2f} T nm^2")
print(f"flux per lobe, bond loop = {abs(wedge_flux):.2f} T nm^2")
print(f"flux per lobe = {lobe_flux/flux_quantum:.4f} h/e")
print(f"single bump, flux in circle at peak radius / lobe = {abs(net_single):.1e}")
print(f"two bumps, flux in same circle / lobe = {net_double_inner:.4f}")
print(f"two bumps, total flux / lobe = {abs(net_double_total):.1e}")
print(f"magnetic length at peak field = {mag_length:.2f} nm")
print(f"lattice test: b = {width:.0f} a, h0 = {amp:.0f} a, eta = {eta:.1f} t")
for deg, lat, th in zip(np.degrees(site_angles), imb_lattice, imb_theory):
    print(f"A-B imbalance near {deg:.0f} deg: lattice {lat:.3e}, "
          f"theory {th:.3e} (1/t^2)")
print(f"largest imbalance error / largest value = {100*imb_error:.2f} percent")
print(f"imbalance shift, box 120 to 160 cells = {100*box_shift:.1e} percent")
print(f"sliding sheet: peak field = {B_relaxed:.3f} T")
print(f"sliding sheet: peak radius = {relaxed_r*b:.2f} nm")
print(f"sliding / frozen peak field = {B_relaxed/B_peak:.3f}")
print(f"sliding peak shift on halving mesh = {mesh_shift:.1e} T")
print(f"largest traction needed to freeze sheet = {traction/1e6:.0f} MPa")
print(f"rough interface strength = {interface_strength/1e6:.0f} MPa")
print(f"needed traction / rough strength = {traction/interface_strength:.0f}")
print(f"orbital tilt squared = {tilt_squared:.1e}")
print(f"beta times largest strain = {beta*max_strain:.4f}")
print(f"rough scalar coupling = {deformation_eV:.0f} eV")
print(f"unscreened scalar potential = {1000*deformation_eV*max_strain:.1f} meV")
print(f"confinement energy hbar v/b = {1000*hbar_v/b:.1f} meV")
print(f"thermal energy at 300 K = {1000*const.k*300/const.e:.1f} meV")
print("every check passed")
```

Printed output:

```
bump height h0 = 1.0 nm, width b = 10.0 nm
bond length a = 0.142 nm, beta = 3.0, t = 2.8 eV (rough)
Y = 340 N/m, Poisson ratio = 0.17 (rough)
hbar/e = 658.21 T nm^2
largest radial strain = 0.368 percent
frozen sheet: peak field, formula = 8.061 T
frozen sheet: peak radius, formula = 8.660 nm
peak field from bond lengths = 8.073 T
peak radius from bond lengths = 8.615 nm
peak shift on halving difference step = 2.6e-04 T
largest map deviation / peak, h0 = 1.531 percent
largest map deviation / peak, h0/2 = 0.378 percent
threefold share of angular power = 1.000000
flux per lobe, formula = 435.71 T nm^2
flux per lobe, bond loop = 436.99 T nm^2
flux per lobe = 0.1054 h/e
single bump, flux in circle at peak radius / lobe = 1.5e-16
two bumps, flux in same circle / lobe = -0.3787
two bumps, total flux / lobe = 4.9e-11
magnetic length at peak field = 9.04 nm
lattice test: b = 40 a, h0 = 2 a, eta = 0.1 t
A-B imbalance near 90 deg: lattice -6.407e-03, theory -6.343e-03 (1/t^2)
A-B imbalance near 30 deg: lattice 6.413e-03, theory 6.343e-03 (1/t^2)
A-B imbalance near 150 deg: lattice 6.413e-03, theory 6.343e-03 (1/t^2)
A-B imbalance near 0 deg: lattice 2.813e-06, theory -3.563e-21 (1/t^2)
A-B imbalance near 10 deg: lattice 3.181e-03, theory 3.145e-03 (1/t^2)
largest imbalance error / largest value = 1.11 percent
imbalance shift, box 120 to 160 cells = 3.0e-04 percent
sliding sheet: peak field = 2.665 T
sliding sheet: peak radius = 10.77 nm
sliding / frozen peak field = 0.331
sliding peak shift on halving mesh = 8.7e-05 T
largest traction needed to freeze sheet = 450 MPa
rough interface strength = 1 MPa
needed traction / rough strength = 450
orbital tilt squared = 8.1e-06
beta times largest strain = 0.0110
rough scalar coupling = 4 eV
unscreened scalar potential = 14.7 meV
confinement energy hbar v/b = 59.6 meV
thermal energy at 300 K = 25.9 meV
every check passed
```
